# Barrier height and width of a Nb/AlOx/Nb junction from its normal-state current

## Problem

A planar Nb/AlOx/Nb junction is held in the normal state at 10 K. The readings below were made for this exercise and rounded as data are.

| Bias (V) | Current density (A/cm²) |
|---|---|
| 0.2 | 3310 |
| 0.3 | 5620 |
| 0.4 | 8780 |

- Each reading has an independent relative standard uncertainty of 0.5 %, rounding included.
- The junction area adds a relative standard uncertainty of 5 %, common to all readings.
- Bias and temperature are taken as error-free.

**Find** the barrier height $\phi$ above the mean Fermi level and the barrier width $w$ at that level, with their uncertainties. Use the first and last rows; keep the middle row as a check.

**Model**

- Both electrodes have parabolic bands. The mass $m$, the same in electrodes and barrier, is assumed to be 1 times the free-electron mass.
- Transverse momentum is conserved. The transmission $D$ depends on the longitudinal energy $E$ alone.
- $E$ is counted from the mean of the two Fermi levels: $E_{F1}=qV/2$, $E_{F2}=-qV/2$, with $q>0$.
- The barrier is $U(x)=\phi\,(1-4x^2/w^2)$. In this model the bias moves the Fermi levels and leaves $U$ unchanged.
- $D$ is the WKB exponential. It is used at all $E$, and the energy integral runs from $-\infty$ to $\infty$.

$J$ denotes the magnitude of the current density. Electrons flow from electrode 1 to electrode 2, so the conventional current runs the other way.

## Step 1: Tsu-Esaki current

Sum over states with two spins, using $v_x\,dk_x=dE/\hbar$ and $d^2k_t=(2\pi m/\hbar^2)\,dE_t$:

$$J=\frac{qm}{2\pi^2\hbar^3}\int dE\,D(E)\int_0^\infty dE_t\,[f_1(E+E_t)-f_2(E+E_t)].$$

The transverse integral of one Fermi function is

$$\int_0^\infty\frac{dE_t}{1+e^{(E+E_t-E_F)/kT}}=kT\ln\!\left(1+e^{(E_F-E)/kT}\right).$$

Hence

$$J=\frac{qm\,kT}{2\pi^2\hbar^3}\int D(E)\,\ln\frac{1+e^{(E_{F1}-E)/kT}}{1+e^{(E_{F2}-E)/kT}}\,dE .$$

Limits of the logarithmic supply function, for one electrode's term $\ln(1+e^{(E_F-E)/kT})$:

- degenerate, $E_F-E\gg kT$: it tends to $(E_F-E)/kT$;
- non-degenerate, $E-E_F\gg kT$: it tends to $e^{(E_F-E)/kT}$.

The net supply is the difference of two such terms. Far below both Fermi levels it tends to $qV/kT$.

## Step 2: transmission

The turning points lie at $x=\pm(w/2)\sqrt{1-E/\phi}$. The area under the square root is half an ellipse, so

$$\frac{2}{\hbar}\int\sqrt{2m(U-E)}\,dx=\frac{\pi w}{\hbar}\sqrt{\frac{m}{2\phi}}\,(\phi-E).$$

The exponent is linear in $E$:

$$D(E)=D_0\,e^{E/E_0},\qquad E_0=\frac{\hbar}{\pi w}\sqrt{\frac{2\phi}{m}},\qquad D_0=e^{-\phi/E_0}.$$

## Step 3: closed form of the current

For $kT<E_0$,

$$\int_{-\infty}^{\infty}e^{E/E_0}\ln\!\left(1+e^{(E_F-E)/kT}\right)dE=\frac{\pi E_0}{\sin(\pi kT/E_0)}\,e^{E_F/E_0}.$$

Subtract the two electrodes' terms. With $u=qV/2E_0$ and $z=\pi kT/E_0$,

$$J(V)=\frac{qm}{\pi^2\hbar^3}\,E_0^2\,D_0\,\frac{z}{\sin z}\,\sinh u .$$

## Step 4: inversion

Let $J_1$ be the reading at $V_1$ = 0.2 V and $J_2$ the reading at $2V_1$. From here on $u=qV_1/2E_0$. Since $\sinh 2u=2\sinh u\cosh u$, the prefactor cancels in the ratio:

$$\frac{J_2}{J_1}=2\cosh u\quad\Rightarrow\quad E_0=\frac{qV_1}{2\,\mathrm{arcosh}(J_2/2J_1)} .$$

The size of $J_1$ then gives the exponent at the mean Fermi level:

$$B\equiv\ln\frac{1}{D_0}=\ln\!\left[\frac{qm}{\pi^2\hbar^3}\,\frac{E_0^2}{J_1}\,\frac{z}{\sin z}\,\sinh u\right].$$

The barrier follows:

$$\phi=BE_0,\qquad w=\frac{\hbar}{\pi E_0}\sqrt{\frac{2\phi}{m}} .$$

Numbers:

- $J_2/J_1$ = 2.653, so $u$ = 0.787 and $E_0$ = 0.127 eV.
- $z/\sin z$ exceeds 1 by 7.6 × 10⁻⁵; this is the whole effect of temperature on $J$ at fixed $E_0$ and $D_0$.
- $B$ = 11.8, so $D_0$ = 7.28 × 10⁻⁶.
- $\phi$ = 1.50 eV and $w$ = 1.20 nm.

**Check with the middle row.** The model predicts $J_1\sinh(uV/V_1)/\sinh u$ = 5610 A/cm² at $V$ = 0.3 V. The reading is 5620 A/cm². The difference is smaller than the reading's own standard uncertainty.

## Step 5: how data errors carry through

Let $\delta_1,\delta_2$ be the independent relative errors of $J_1,J_2$, and $\delta_a$ the common relative error in current density caused by the area. To first order:

$$d\ln J_1=\delta_1+\delta_a,\qquad d\ln(J_2/J_1)=\delta_2-\delta_1 .$$

The area error drops out of the ratio. From $J_2/J_1=2\cosh u$, $d\ln(J_2/J_1)=\tanh u\,du$, and $E_0\propto1/u$, so

$$d\ln E_0=K(\delta_1-\delta_2),\qquad K=\frac{1}{u\tanh u}.$$

Differentiate $B$, with $u$ and $z$ both proportional to $1/E_0$:

$$dB=g\,d\ln E_0-\delta_1-\delta_a,\qquad g=1-u\coth u+z\cot z .$$

Then $d\ln D_0=-dB$, and

$$d\ln\phi=\left(1+\frac gB\right)d\ln E_0-\frac{\delta_1+\delta_a}{B},$$

$$d\ln w=-\frac12\left(1-\frac gB\right)d\ln E_0-\frac{\delta_1+\delta_a}{2B}.$$

Here $K$ = 1.93 and $g$ = 0.801. The relative error of each result is the sum of the data errors times these coefficients:

| Result | $\delta_1$ | $\delta_2$ | $\delta_a$ |
|---|---|---|---|
| $E_0$ | 1.93 | −1.93 | 0 |
| $D_0$ | −0.549 | 1.55 | 1 |
| $\phi$ | 1.98 | −2.06 | −0.0845 |
| $w$ | −0.944 | 0.901 | −0.0423 |

The area error passes in full to $D_0$, but is divided by $B$ in $\phi$ and by $2B$ in $w$. The three errors are independent, so their contributions add in quadrature.

## Result

- $\phi$ = 1.503 ± 0.022 eV
- $w$ = 1.199 ± 0.008 nm
- $D_0$ has a relative standard uncertainty of 5.1 %.

The same readings fix both barrier parameters, so their errors are correlated. The coefficients give a correlation coefficient of −0.82: data errors that raise $\phi$ tend to lower $w$.

These uncertainties contain the data errors alone. The values hold for the parabolic barrier, unchanged by bias, and for the assumed mass.